# Energy Error of a Hafnia Polymorph Evaluated off Its Equilibrium Volume

## The form of the answer

Let a polymorph of HfO$_2$ have energy $E(V)$ at volume $V$, both per formula unit, with a minimum at $V_0$. Suppose the energy is evaluated at

$$V=V_0(1+x),\qquad |x|\ll 1 .$$

We want the excess $\Delta E=E(V)-E(V_0)$. The bulk modulus $B$ measures resistance to volume change and has the dimension of energy per volume. The only energy that can be formed from $B$ and $V_0$ is their product, so

$$\Delta E=B V_0\,f(x),$$

where $f$ may also depend on dimensionless properties of the material. By definition $f(0)=0$, and because $V_0$ is a minimum, $f'(0)=0$. For a smooth curve with nonzero curvature, the expansion therefore starts as $f=c_2x^2+c_3x^3+\dots$. No symmetry relates expansion to compression, so nothing forbids the cubic term. It remains to find $c_2$ and $c_3$.

Three conventions matter from the start. The number $x$ is a relative error in volume, not in a lattice parameter. The volume $V_0$ is the minimum of the same energy function that is being evaluated; if the geometry comes from another density functional, $x$ is measured from the minimum of the functional that supplies the energy. Finally, $E(V)$ is the static energy, without vibrations, with the cell shape and atomic positions relaxed at each volume. The crystal must stay in the same polymorph along the way: if the structure becomes unstable between $V_0$ and $V$, an expansion about $V_0$ does not describe it.

The algebra is in atomic units. Numerical energies are in eV or meV and lengths in Å.

## Leading term

Pressure and bulk modulus are defined by

$$P=-\frac{dE}{dV},\qquad B(V)=-V\frac{dP}{dV}=V\frac{d^2E}{dV^2}.$$

We write $B$ without an argument for its value at $V_0$. There

$$E'(V_0)=0,\qquad E''(V_0)=\frac{B}{V_0}.$$

Since $V-V_0=xV_0$, the second-order Taylor term is

$$\Delta E\simeq\frac12\,\frac{B}{V_0}\,(xV_0)^2=\frac12 BV_0x^2 .$$

Thus $c_2=1/2$. The factor also has a mechanical meaning. To first order the pressure is $-Bx$, which grows linearly from zero. Its average during the change is $-Bx/2$, and the work done on the crystal is minus this average times the volume change $xV_0$, which is again $BV_0x^2/2$.

For the polar orthorhombic phase we take the rough values $B=200$ GPa $=1.2483$ eV/Å$^3$ and $V_0=33$ Å$^3$. Then $BV_0=41.19$ eV, and a two percent volume error gives

$$\Delta E\simeq\frac12(41.19\ \text{eV})(0.02)^2=8.24\ \text{meV}.$$

This is the estimate of about 8 meV per formula unit. It is proportional to $V_0$: with the same $B$ and $x$, it runs from 7.99 meV at 32 Å$^3$ to 8.74 meV at 35 Å$^3$. It is equally proportional to $B$, so a modulus 10% higher raises it by 10%.

The energy error is second order in $x$, but the pressure error is first order. A geometry that is good enough for an energy can therefore still carry a large stress, here about 4 GPa in magnitude.

Solving the leading formula for $x$ gives the volume accuracy needed for an energy tolerance $\delta$:

$$|x|=\sqrt{\frac{2\delta}{BV_0}} .$$

For $\delta=1$ meV this is $\sqrt{0.002/41.19}=0.70\%$ in volume. An eightfold reduction of the energy error requires a reduction of the volume error by less than a factor of three.

## First correction

The third derivative is fixed by the pressure dependence of the bulk modulus, $B'=dB/dP$ at zero pressure. Differentiating $B(V)=VE''$ gives

$$\frac{dB}{dV}=E''+VE'''.$$

The chain rule gives the same derivative in another way:

$$\frac{dB}{dV}=B'\frac{dP}{dV}=-\frac{B'B}{V_0}\quad\text{at }V_0 .$$

Equating the two and inserting $E''=B/V_0$,

$$V_0E'''(V_0)=-\frac{B'B}{V_0}-\frac{B}{V_0},
\qquad E'''(V_0)=-\frac{(B'+1)B}{V_0^2}.$$

The third-order Taylor term is $E'''(xV_0)^3/6=-(B'+1)BV_0x^3/6$. Taking out the leading term,

$$\boxed{\Delta E=\frac12BV_0x^2\left[1-\frac{B'+1}{3}x+O(x^2)\right]} .$$

For positive $B'+1$, compression costs more than expansion by the same $|x|$. The correction is small when $|x|\ll3/(B'+1)$. With the rough value $B'=4$ and $|x|=0.02$ it is $5(0.02)/3=3.33\%$ of the leading term. The formula then gives 7.96 meV for expansion and 8.51 meV for compression. The correction is smaller than the uncertainty from the rough values of $B$ and $V_0$.

## Two energy curves that test the expansion

**Modulus linear in pressure.** Suppose that $B(P)=B+B'P$ with constant $B'$, which is the assumption behind the Murnaghan equation. The definition of the modulus becomes

$$\frac{dP}{dV}=-\frac{B+B'P}{V}.$$

Multiplying by $B'$ shows that $B+B'P$ obeys $d(B+B'P)/dV=-B'(B+B'P)/V$. It is therefore proportional to $V^{-B'}$ and equals $B$ at $V_0$, so

$$P=\frac{B}{B'}\left[(1+x)^{-B'}-1\right].$$

Integrating $-P\,dV=-PV_0\,dx$ from zero gives

$$\Delta E=\frac{BV_0}{B'}\left[x+\frac{(1+x)^{1-B'}-1}{B'-1}\right].$$

Expanding the power to fourth order in $x$, the linear terms cancel and

$$\Delta E=\frac12BV_0x^2\left[1-\frac{B'+1}{3}x+\frac{(B'+1)(B'+2)}{12}x^2+\dots\right].$$

The last term shows what the first correction omits in this model. For $B'=4$ it is $2.5x^2$, or 0.1% at two percent. Numerical integration of the differential equation gives 7.97 meV for expansion and 8.52 meV for compression, with pressures of $-3.81$ and $+4.21$ GPa.

**An ionic model.** In the second curve the modulus is not assumed but follows from an attraction and a repulsion:

$$E=-aV^{-1/3}+bV^{-5/3},\qquad a=300\ \text{eV Å},\quad b=6400\ \text{eV Å}^5 .$$

These constants were chosen to give a curve of suitable stiffness; the curve is not a calculation of hafnia. Setting $E'=0$ gives

$$\frac a3V_0^{-4/3}=\frac{5b}{3}V_0^{-8/3},\qquad V_0^{4/3}=\frac{5b}{a},$$

hence $V_0=33.19$ Å$^3$. In the higher derivatives we replace $5b$ by $aV_0^{4/3}$:

$$E''=-\frac{4a}{9}V_0^{-7/3}+\frac{40b}{9}V_0^{-11/3}=\frac{4a}{9}V_0^{-7/3},$$

$$E'''=\frac{28a}{27}V_0^{-10/3}-\frac{440b}{27}V_0^{-14/3}=-\frac{20a}{9}V_0^{-10/3}.$$

The first gives $B=V_0E''=200.3$ GPa. The ratio $-V_0E'''/E''=5$ must equal $B'+1$, so $B'=4$. Direct subtraction of energies on this curve gives 8.03 meV at $+2\%$ and 8.58 meV at $-2\%$. The boxed formula, with this curve's own $V_0$, $B$ and $B'$, reproduces both to within 0.2%.

## Two percent in the lattice parameters

If every lattice parameter is too long by a fraction $s$, with the cell angles fixed, then

$$x=(1+s)^3-1=3s+3s^2+s^3 .$$

To leading order $x=3s$, and the energy error is $\tfrac92BV_0s^2$, nine times that of an equal fraction in volume. Strictly, the modulus here is that of uniform scaling, not of a relaxed shape; we use the same 200 GPa for both, and the next section compares the two for an assumed elastic matrix. For $s=0.02$ the volume error is 6.12%. The quadratic formula gives 77.2 meV and the integrated curve 70.0 meV. The difference follows from the series: the bracket is $1-0.102+0.009=0.907$, and $0.907\times77.2=70.0$. At this strain the first correction is a tenth of the result and should be kept.

## Which bulk modulus applies

The orthorhombic cell has three independent edges, and a given volume can be reached with many shapes. Let $\varepsilon=(\varepsilon_1,\varepsilon_2,\varepsilon_3)$ be the relative changes of the edges, and $C$ the $3\times3$ block of elastic constants that couples them. In this symmetry shear strains do not mix with them at second order, and can be set to zero. The energy per volume is $u=\tfrac12\varepsilon^TC\varepsilon$, and to first order $x=\mathbf 1^T\varepsilon$, with $\mathbf 1=(1,1,1)$.

To relax the shape we minimise $u$ at fixed $x$. With a Lagrange multiplier $\lambda$,

$$C\varepsilon=\lambda\mathbf 1,\qquad \varepsilon=\lambda C^{-1}\mathbf 1,\qquad x=\lambda\,\mathbf 1^TC^{-1}\mathbf 1 .$$

The first equation says that the stress is the same along all three axes: the relaxed crystal is under hydrostatic stress. The energy is

$$u=\frac12\varepsilon^T(\lambda\mathbf 1)=\frac12\lambda x=\frac12\,\frac{x^2}{\mathbf 1^TC^{-1}\mathbf 1}.$$

Since $C$ is positive definite for a stable crystal, this is a minimum, and the relaxed modulus is $B=1/(\mathbf 1^TC^{-1}\mathbf 1)$.

Two constrained cases are useful. If the cell is scaled uniformly, $\varepsilon=(x/3)\mathbf 1$, and the effective modulus is the sum of all nine entries of $C$ divided by 9. If a film keeps its in-plane edges at their equilibrium lengths and only its thickness, along axis 3, is wrong, then $\varepsilon=(0,0,x)$ and the effective modulus is $C_{33}$. Each of these strains is one of those admitted in the minimisation, so neither can cost less than the relaxed shape.

For numbers we assume an elastic matrix scaled so that its relaxed modulus is 200 GPa:

$$C=\begin{pmatrix}393.9&140.7&112.5\\140.7&375.1&121.9\\112.5&121.9&309.5\end{pmatrix}\text{GPa}.$$

Its entries sum to 1829 GPa, so uniform scaling has a modulus of 203.2 GPa. The two percent error then costs 8.37 meV instead of 8.24 meV. For the clamped film the cost is $8.24\times309.5/200=12.75$ meV. With this matrix, uniform scaling is a minor matter, while clamping with axis 3 along the film normal raises the estimate by about 55%. With axis 1 or axis 2 along the normal the rise would be 97% or 88%.

The same reasoning applies to atomic positions inside the cell. Freezing them removes variables from the minimisation, so the cost cannot fall. How much it rises depends on how strongly the internal coordinates couple to the strain, which is not estimated here.

## Energy differences between polymorphs

Stability depends on differences. Let two phases have moduli $B_1,B_2$ and volumes $V_1,V_2$. If both are evaluated at the same relative error $x$, the error of $E_1-E_2$ is, to leading order,

$$\frac12x^2(B_1V_1-B_2V_2).$$

For the monoclinic phase we take roughly 34.5 Å$^3$ and, for simplicity, the same $B$ and $B'$ as for the polar phase. The error of the monoclinic energy relative to the polar one is then 0.37 meV when both are two percent too large. This cancellation relies on similar moduli: a 10% change in one of them changes the difference by 0.8 to 0.9 meV, more than the difference itself. A monoclinic modulus of 180 GPa, for example, turns it into $-0.49$ meV, so even its sign is not fixed by these rough inputs. If one phase alone is displaced, nothing cancels and its full error enters, 8.2 meV for the polar phase or 8.6 meV for the monoclinic one.

A common volume for both phases is a different matter. Placing the monoclinic phase at the polar phase's 33 Å$^3$ compresses it by

$$x=\frac{33}{34.5}-1=-4.35\%.$$

The leading term is $\tfrac12(1.2483)(34.5)(0.0435)^2$ eV, or about 41 meV, and the integrated curve gives 43.9 meV. A rough size for the energy of the polar phase above the monoclinic one is 80 meV per formula unit. The forced volume raises the monoclinic energy and leaves the polar energy unchanged, so the apparent gap shrinks to about 36 meV. The error is 55% of the gap. At fixed $B'$ it is proportional to the monoclinic modulus, which was only assumed equal to the polar one; a value of 150 GPa would give 33 meV, an apparent gap of 47 meV and a pressure of about 7 GPa. We continue with 200 GPa. This compression corresponds to a pressure of nearly 10 GPa, at which monoclinic hafnia can transform to another phase, so the estimate applies only if the calculation stays in the monoclinic structure.

## Vibrations and the volume at 300 K

At temperature $T$ the equilibrium volume minimises the free energy $F=E+F_{\rm vib}$. For one harmonic mode of frequency $\omega$, with $\hbar=1$,

$$F_\omega=\frac{\omega}{2}+k_BT\ln\!\left(1-e^{-\omega/k_BT}\right),$$

$$\frac{dF_\omega}{d\omega}=\frac12+\frac1{e^{\omega/k_BT}-1}=\frac{E_\omega}{\omega},$$

where $E_\omega$ is the mean energy of the mode. Let all frequencies vary as $(1+x)^{-\gamma}$, where $\gamma$ is the Grüneisen parameter. At $x=0$ this means $d\omega/dx=-\gamma\omega$, and summing over modes gives

$$\left.\frac{dF_{\rm vib}}{dx}\right|_0=-\gamma E_{\rm vib}.$$

The slope is negative for positive $\gamma$, because expansion softens the modes. Adding it to the static term, $F-F(0)\simeq\tfrac12BV_0x^2-\gamma E_{\rm vib}x$, whose minimum lies at

$$x_T=\frac{\gamma E_{\rm vib}}{BV_0}.$$

We represent the nine modes per formula unit by one energy of 45 meV, and take $\gamma=1.5$; both values are rough. At 300 K, $E_{\rm vib}=289$ meV, including zero-point energy, and $x_T=1.5(0.289)/41.19=1.05\%$. Minimising the complete model free energy gives 1.06%.

The linear term matters when $x$ is counted from the static minimum. At $x=0.02$ it contributes $-1.5(289)(0.02)\simeq-8.7$ meV, about as large as the static cost and of opposite sign. A volume two percent above the static minimum is thus only about one percent above the 300 K minimum. When the error is counted from the 300 K minimum, the linear term is gone by definition. A further two percent expansion then costs 7.85 meV, close to the 7.97 meV found for static expansion. Using the static volume at 300 K costs 2.28 meV.

## The error as a field in a memory capacitor

Let a field $\mathcal E$ point along the spontaneous polarization $P_s$. To first order it lowers the polar phase by $P_s\mathcal EV_0$ per formula unit relative to a nonpolar phase. The field whose effect equals the volume error follows from

$$P_s\mathcal EV_0=\frac12BV_0x^2,\qquad \mathcal E=\frac{Bx^2}{2P_s}.$$

The volume cancels. With $P_s=50$ µC/cm$^2=0.5$ C/m$^2$,

$$\mathcal E=\frac{(200\times10^9)(4\times10^{-4})}{2(0.5)}\ \text{V/m}=0.80\ \text{MV/cm},$$

or 0.80 V across a 10 nm film. This compares two energies; it is not a switching field. The balance keeps only the leading terms in the field and in $x$. The next term in the field comes from the different permittivities of the phases; for an assumed difference of 10 in relative permittivity it is 0.058 meV, below 1% of the 8 meV. The cubic strain term found earlier is larger, about 3%, and the change of the cell's dipole moment with volume is not included.

A thickness of 10 nm is typical of hafnia memory capacitors, which work at fields of roughly a few MV/cm, so the equivalent field is a noticeable fraction of the operating field. The 50 µC/cm$^2$ is meant for a single domain aligned with the field; polycrystalline films often show a remanent polarization nearer 20 µC/cm$^2$, and inserting that value would give 2 MV/cm. The domain value is the appropriate one for the energy of one unit cell. Real films are also commonly alloyed or doped, which changes $B$ and $V_0$, and they are attached to electrodes, which breaks the assumption of a freely relaxing shape. For the elastic matrix above, with axis 3 along the film normal and the in-plane edges held at equilibrium, that moves the estimate from 8.24 to 12.75 meV; with axis 1 or axis 2 along the normal it would be 16.2 or 15.5 meV. If an electrode also imposes an in-plane strain, the cost at a given volume error can be higher or lower than this, and has to be found from the full quadratic form. The numerical output below lists the main values used in these notes.

## Calculated quantities

```
Bulk modulus B: 200 GPa
Bulk modulus B, converted: 1.2483 eV/A^3
Pressure derivative B': 4.0
Polar phase volume V0 per formula unit: 33.0 A^3
Relative volume error: 2.0 %
Product B*V0: 41.19 eV
Energy error, quadratic estimate: 8.24 meV
Same for V0 = 32 A^3: 7.99 meV
Same for V0 = 35 A^3: 8.74 meV
Integrated error, 2% expansion: 7.97 meV
Integrated error, 2% compression: 8.52 meV
Relative cubic correction at 2%: 3.33 %
Pressure at 2% expansion: -3.81 GPa
Pressure at 2% compression: 4.21 GPa
Ionic model curve: V0: 33.19 A^3
Ionic model curve: B: 200.3 GPa
Ionic model curve: B': 4.000
Ionic model curve: error at +2%: 8.03 meV
Ionic model curve: error at -2%: 8.58 meV
Volume accuracy for 1 meV: 0.70 %
Volume change for +2% lattice parameters: 6.12 %
Quadratic error for +2% lattice parameters: 77.2 meV
Integrated error for +2% lattice parameters: 70.0 meV
Scaled elastic matrix, normal block (GPa):
  393.9  140.7  112.5
  140.7  375.1  121.9
  112.5  121.9  309.5
Modulus for uniform scaling: 203.2 GPa
Error, relaxed shape: 8.24 meV
Error, uniform scaling: 8.37 meV
Error, clamped film (thickness only): 12.75 meV
Monoclinic volume per formula unit: 34.5 A^3
Error of difference, both phases at +2%: 0.37 meV
Monoclinic strain at polar-phase volume: -4.35 %
Monoclinic error at polar-phase volume: 43.9 meV
Rough polar-monoclinic gap: 80 meV
Common-volume error / gap: 55 %
Temperature: 300 K
Thermal energy kT: 25.9 meV
Mean phonon energy: 45 meV
Grueneisen parameter: 1.5
Vibrational energy per formula unit: 289 meV
Volume shift by vibrations, formula: 1.05 %
Volume shift by vibrations, minimised: 1.06 %
Free-energy cost of using static volume: 2.28 meV
Free-energy cost of 2% beyond 300 K minimum: 7.85 meV
Polarization: 50 uC/cm2
Field equivalent to the 2% error: 0.80 MV/cm
Film thickness: 10 nm
Voltage equivalent across the film: 0.80 V
Assumed permittivity difference of phases: 10
Neglected dielectric term at that field: 0.058 meV
```
